# The Axilrod-Teller-Muto angular factor from three dipole tensors around a triangle: verification in Python

```python
"""
Result under test (atomic units): three S-state atoms coupled by dipoles have
the third-order energy
    E3 = C9 (1 + 3 cosA cosB cosC) / (R_AB R_BC R_CA)^3,
    C9 = (3/pi) * integral_0^inf alpha_A alpha_B alpha_C (i w) dw.
A, B, C: interior angles; R: side lengths; alpha: dipole polarizability.
D = -grad grad (1/R) is the dipole tensor, so V_AB = mu_A . D . mu_B.
The second-order dipole-dipole pair energy is -C6/R^6 with
    C6 = (3/pi) * integral_0^inf alpha_A alpha_B (i w) dw.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo

PAIRS = [(0, 1), (1, 2), (2, 0)]


def dipole_tensor(p, q):
    d = np.asarray(q, float) - np.asarray(p, float)
    r = np.linalg.norm(d)
    return np.eye(3) / r**3 - 3 * np.outer(d, d) / r**5


def sides(pts):
    return np.array([np.linalg.norm(np.subtract(pts[i], pts[j]))
                     for i, j in PAIRS])


def cosines(pts):
    ab, bc, ca = sides(pts)
    return np.array([(ab**2 + ca**2 - bc**2) / (2 * ab * ca),
                     (ab**2 + bc**2 - ca**2) / (2 * ab * bc),
                     (bc**2 + ca**2 - ab**2) / (2 * bc * ca)])


def angular_factor(pts):
    return 1 + 3 * np.prod(cosines(pts))


def tensor_trace(pts):
    t = [dipole_tensor(pts[i], pts[j]) for i, j in PAIRS]
    return np.trace(t[0] @ t[1] @ t[2])


def factor_from_trace(pts):
    return tensor_trace(pts) * np.prod(sides(pts))**3 / 3


# ---- symbolic contraction, tensors obtained by differentiating 1/R ----
X = sp.symbols('x y z', real=True)
r2 = sum(v**2 for v in X)
tensor_r5 = (-sp.hessian(1 / sp.sqrt(r2), X) * r2**sp.Rational(5, 2))
tensor_r5 = tensor_r5.applyfunc(sp.simplify)
bx, cx, cy = sp.symbols('bx cx cy', real=True)
pA, pB, pC = sp.Matrix([0, 0, 0]), sp.Matrix([bx, 0, 0]), sp.Matrix([cx, cy, 0])
dAB, dBC, dCA = pB - pA, pC - pB, pA - pC
mats = [tensor_r5.subs(dict(zip(X, d)), simultaneous=True)
        for d in (dAB, dBC, dCA)]
lhs = (mats[0] * mats[1] * mats[2]).trace()
rhs = 3 * (dAB.dot(dAB) * dBC.dot(dBC) * dCA.dot(dCA)
           + 3 * dAB.dot(-dCA) * (-dAB).dot(dBC) * dCA.dot(-dBC))
assert sp.expand(lhs - rhs) == 0

# ---- general trace for unit vectors, and the triangle identity ----
rng = np.random.default_rng(4)
for _ in range(50):
    n = rng.normal(size=(3, 3))
    n /= np.linalg.norm(n, axis=1)[:, None]
    m = [np.eye(3) - 3 * np.outer(v, v) for v in n]
    g = np.array([n[0] @ n[1], n[1] @ n[2], n[2] @ n[0]])
    assert abs(np.trace(m[0] @ m[1] @ m[2])
               - (-6 + 9 * np.sum(g**2) - 27 * np.prod(g))) < 1e-11
    tri = rng.normal(size=(3, 3))
    c = cosines(tri)
    assert abs(np.sum(c**2) + 2 * np.prod(c) - 1) < 1e-9
    assert abs(factor_from_trace(tri) - angular_factor(tri)) < 1e-9

shapes = {
    'equilateral': np.array([[0, 0, 0], [1, 0, 0], [0.5, np.sqrt(3) / 2, 0]]),
    'right isosceles': np.array([[1, 0, 0], [0, 0, 0], [0, 1, 0.]]),
    'linear': np.array([[0, 0, 0], [1, 0, 0], [2, 0, 0.]]),
}
print('shape: sum cos^2, product of cosines, factor (dimensionless)')
for name, target in zip(shapes, (11 / 8, 1, -2)):
    c = cosines(shapes[name])
    f = factor_from_trace(shapes[name])
    assert abs(f - target) < 1e-12
    product = round(float(np.prod(c)), 12) + 0.0
    print(f'  {name}: {np.sum(c**2):.4f}, {product:.4f}, {f:.4f}')


# ---- sign change and bounds over all shapes ----
def isosceles(apex):
    return np.array([[0, 0, 0], [1, 0, 0], [np.cos(apex), np.sin(apex), 0]])


apex0 = brentq(lambda t: factor_from_trace(isosceles(t)), 1.6, 3.0, xtol=1e-13)
assert abs(np.cos(apex0) - (3 - np.sqrt(33)) / 6) < 1e-10
scan = []
for a in range(3, 177, 3):
    for b in range(3, 180 - a, 3):
        ar, br = np.radians([a, b])
        ac = np.sin(br) / np.sin(ar + br)
        tri = [[0, 0, 0], [1, 0, 0], [ac * np.cos(ar), ac * np.sin(ar), 0]]
        scan.append((max(a, b, 180 - a - b), factor_from_trace(tri)))
scan = np.array(scan)
assert abs(scan[:, 1].max() - 11 / 8) < 1e-9 and scan[:, 1].min() > -2
assert np.all(scan[scan[:, 0] < np.degrees(apex0), 1] > 0)
print(f'isosceles apex angle of sign change: {np.degrees(apex0):.2f} degrees')

# ---- quadrature on the imaginary frequency axis ----
t_node, t_weight = np.polynomial.legendre.leggauss(100)
W0 = 0.5
freq = W0 * (1 + t_node) / (1 - t_node)
freq_weight = t_weight * 2 * W0 / (1 - t_node)**2


def casimir_polder(*alphas):
    return 3 / np.pi * np.sum(freq_weight * np.prod(alphas, axis=0))


ea, eb, ec = 0.3, 0.7, 1.1
lorentz = [e / (e**2 + freq**2) for e in (ea, eb, ec)]
exact = np.pi * (ea + eb + ec) / (2 * (ea + eb) * (eb + ec) * (ec + ea))
assert abs(casimir_polder(*lorentz) * np.pi / 3 / exact - 1) < 1e-10

# ---- three different multilevel atoms in the full product space ----
# levels: ground s, two p shells, one excited s; energies and dipoles in a.u.
p_energy = [(0.30, 0.55), (0.40, 0.70), (0.35, 0.90)]
p_dipole = [(1.2, 0.7), (1.0, 0.9), (1.5, 0.5)]
S_ENERGY, S_DIPOLE = 0.8, 0.6
model_pts = np.array([[0, 0, 0], [7, 0, 1], [2, 6, -1.]])
level, mu = [], []
for en, dm in zip(p_energy, p_dipole):
    level.append(np.array([0] + [en[0]] * 3 + [en[1]] * 3 + [S_ENERGY]))
    comps = np.zeros((3, 8, 8))
    for i in range(3):
        for shell in range(2):
            k = 1 + 3 * shell + i
            comps[i, 0, k] = comps[i, k, 0] = dm[shell]
            comps[i, 7, k] = comps[i, k, 7] = S_DIPOLE
    mu.append(comps)
h0 = (level[0][:, None, None] + level[1][None, :, None]
      + level[2][None, None, :]).ravel()
pair_v = []
for a, b in PAIRS:
    ten = dipole_tensor(model_pts[a], model_pts[b])
    v = np.zeros((512, 512))
    for i in range(3):
        for j in range(3):
            ops = [np.eye(8)] * 3
            ops[a], ops[b] = mu[a][i], mu[b][j]
            v += ten[i, j] * np.kron(np.kron(ops[0], ops[1]), ops[2])
    pair_v.append(v)


def perturbation(v):
    assert abs(v[0, 0]) < 1e-15
    w = np.zeros(512)
    w[1:] = -v[1:, 0] / h0[1:]
    return v[0] @ w, w @ v @ w


e2_sum, e3_sum = perturbation(sum(pair_v))
model_alpha = [sum(2 * e * d**2 / (e**2 + freq**2) for e, d in zip(en, dm))
               for en, dm in zip(p_energy, p_dipole)]
model_c9 = casimir_polder(*model_alpha)
e3_law = model_c9 * angular_factor(model_pts) / np.prod(sides(model_pts))**3
e2_law = -sum(casimir_polder(model_alpha[a], model_alpha[b]) / r**6
              for (a, b), r in zip(PAIRS, sides(model_pts)))
assert abs(e3_sum / e3_law - 1) < 1e-9
assert abs(e2_sum / e2_law - 1) < 1e-9
for k in range(3):
    assert abs(perturbation(pair_v[k])[1]) < 1e-10 * abs(e3_sum)
    two = pair_v[k] + pair_v[(k + 1) % 3]
    assert abs(perturbation(two)[1]) < 1e-10 * abs(e3_sum)
print('model atoms, p-shell energies (hartree):', p_energy)
print('model atoms, p-shell dipoles (a.u.):', p_dipole)
print(f'excited s level: {S_ENERGY} hartree, its dipole to p: {S_DIPOLE} a.u.')
print('model positions (bohr):', model_pts.tolist())
print(f'model angular factor: {angular_factor(model_pts):.5f}')
print(f'model C9: {model_c9:.5f} a.u.')
print(f'model E3, sum over product states: {e3_sum:.8e} hartree')
print(f'model E3, triangle formula:        {e3_law:.8e} hartree')

# ---- coupled oscillators: exact non-additive energy at growing distance ----
mp.mp.dps = 40
OSC_ALPHA, OSC_W = 10.0, 0.5


def oscillator_energy(pts):
    n = len(pts)
    k = np.eye(3 * n)
    for i in range(n):
        for j in range(n):
            if i != j:
                k[3*i:3*i+3, 3*j:3*j+3] = OSC_ALPHA * dipole_tensor(pts[i], pts[j])
    ev = mp.eigsy(mp.matrix(k.tolist()), eigvals_only=True)
    return mp.mpf(OSC_W) / 2 * sum(mp.sqrt(x) - 1 for x in ev)


osc_a = OSC_ALPHA * OSC_W**2 / (OSC_W**2 + freq**2)
osc_c9 = casimir_polder(osc_a, osc_a, osc_a)
print(f'oscillators: alpha {OSC_ALPHA} bohr^3, frequency {OSC_W} hartree')
print('exact non-additive energy / triangle formula (dimensionless)')
for name in ('equilateral', 'linear'):
    dev = []
    for dist in (20, 40):
        pts = dist * shapes[name]
        extra = oscillator_energy(pts) - sum(oscillator_energy(pts[[i, j]])
                                             for i, j in PAIRS)
        law = osc_c9 * angular_factor(pts) / np.prod(sides(pts))**3
        ratio = float(extra / law)
        dev.append(ratio - 1)
        print(f'  {name}, spacing {dist} bohr: {ratio:.6f}')
    assert abs(dev[1]) < 5e-3 and 7 < dev[0] / dev[1] < 9


# ---- zinc atom: time-dependent Hartree-Fock response, all in memory ----
# Relativity and electron correlation are left out, so the polarizability is
# tens of percent too high for real zinc, and C6 and C9 are too high as well.
def run_scf(mf, dm0=None):
    mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-9, 1e-6, 100
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def zinc(n_diffuse):
    basis = list(gto.basis.load('def2-tzvp', 'Zn'))
    for l in (0, 1):
        low = min(row[0] for sh in basis if sh[0] == l for row in sh[1:])
        basis += [[l, [low / 2.5**k, 1.0]] for k in range(1, n_diffuse + 1)]
    mol = gto.M(atom='Zn 0 0 0', basis={'Zn': basis}, verbose=0)
    mf = run_scf(scf.RHF(mol))
    co, eps = mf.mo_coeff, mf.mo_energy
    nmo, no = co.shape[1], mol.nelectron // 2
    eri_ao = mol.intor('int2e', aosym='s8')
    eri = ao2mo.restore(1, ao2mo.incore.full(eri_ao, co), nmo)
    o, v = slice(0, no), slice(no, nmo)
    dim = no * (nmo - no)
    coul = eri[o, v, o, v].reshape(dim, dim)
    exch_a = eri[o, o, v, v].transpose(0, 2, 1, 3).reshape(dim, dim)
    exch_b = eri[o, v, o, v].transpose(0, 3, 2, 1).reshape(dim, dim)
    gap = np.diag((eps[None, v] - eps[o, None]).ravel())
    plus = gap + 4 * coul - exch_a - exch_b
    minus = gap - exch_a + exch_b
    val, vec = np.linalg.eigh(minus)
    assert val.min() > 0
    root = (vec * np.sqrt(val)) @ vec.T
    om2, z = np.linalg.eigh(root @ plus @ root)
    assert om2.min() > 0
    dip = np.array([(co[:, o].T @ d @ co[:, v]).ravel()
                    for d in mol.intor('int1e_r')])
    strength = 4 * (dip @ root @ z)**2
    return mol, mf, np.sqrt(om2), strength


def alpha_imag(om, s):
    return np.sum(s[:, None] / (om[:, None]**2 + freq[None, :]**2), axis=0)


_, _, om_small, s_small = zinc(1)
a_small = alpha_imag(om_small, s_small[2])
c9_small = casimir_polder(a_small, a_small, a_small)
mol, mf, om, s = zinc(2)
static = np.sum(s / om**2, axis=1)
assert np.ptp(static) < 1e-3 * static[2]

FIELD = 0.001
z_ao = mol.intor('int1e_r')[2]
h_field = mf.get_hcore() + FIELD * z_ao
mff = scf.RHF(mol)
mff.get_hcore = lambda *args: h_field
run_scf(mff, mf.make_rdm1())
alpha_ff = -np.einsum('ij,ji', mff.make_rdm1(), z_ao) / FIELD
assert abs(alpha_ff / static[2] - 1) < 2e-3

a_zn = alpha_imag(om, s[2])
c6 = casimir_polder(a_zn, a_zn)
c9 = casimir_polder(a_zn, a_zn, a_zn)
keep = s[2] > 1e-14
e, m2 = om[keep], s[2][keep] / (2 * om[keep])
c9_states = 0.0
for ek, mk in zip(e, m2):
    denom = (ek + e[:, None]) * (ek + e[None, :]) * (e[:, None] + e[None, :])
    c9_states += 12 * mk * np.sum(m2[:, None] * m2[None, :]
                                  * (ek + e[:, None] + e[None, :]) / denom)
assert abs(c9_states / c9 - 1) < 1e-6
print(f'Zn at nonrelativistic Hartree-Fock level, basis functions: {mol.nao}')
print(f'Zn static polarizability, response: {static[2]:.3f} bohr^3')
print(f'Zn static polarizability, field {FIELD} a.u.: {alpha_ff:.3f} bohr^3')
print(f'Zn C6: {c6:.2f} hartree bohr^6')
print(f'Zn C9, frequency integral:   {c9:.1f} hartree bohr^9')
print(f'Zn C9, sum over transitions: {c9_states:.1f} hartree bohr^9')
print(f'Zn C9, one diffuse s and p fewer: {c9_small:.1f} hartree bohr^9')

SPACING = 15.0
to_ev = physical_constants['Hartree energy in eV'][0]
print(f'three Zn atoms, dipole terms only, neighbour spacing {SPACING} bohr')
triple = {}
for name, unit_pts in shapes.items():
    pts = SPACING * unit_pts
    pair = -c6 * np.sum(sides(pts)**-6.0)
    e3 = c9 * tensor_trace(pts) / 3
    triple[name] = e3
    print(f'  {name}: pair sum {pair*1e6:.3f} microhartree')
    print(f'    triple {e3*1e6:.4f} microhartree = {e3*to_ev*1e6:.3f} microeV')
    print(f'    triple / pair sum: {100*e3/pair:.3f} percent')
assert abs(triple['equilateral'] * SPACING**9 / c9 - 11 / 8) < 1e-9
assert abs(triple['linear'] * SPACING**9 / c9 + 1 / 4) < 1e-9
print(f"linear / equilateral triple energy: "
      f"{triple['linear']/triple['equilateral']:.4f}")
print('all good')
```

Running it gives:

```
shape: sum cos^2, product of cosines, factor (dimensionless)
  equilateral: 0.7500, 0.1250, 1.3750
  right isosceles: 1.0000, 0.0000, 1.0000
  linear: 3.0000, -1.0000, -2.0000
isosceles apex angle of sign change: 117.22 degrees
model atoms, p-shell energies (hartree): [(0.3, 0.55), (0.4, 0.7), (0.35, 0.9)]
model atoms, p-shell dipoles (a.u.): [(1.2, 0.7), (1.0, 0.9), (1.5, 0.5)]
excited s level: 0.8 hartree, its dipole to p: 0.6 a.u.
model positions (bohr): [[0.0, 0.0, 0.0], [7.0, 0.0, 1.0], [2.0, 6.0, -1.0]]
model angular factor: 1.30322
model C9: 235.45429 a.u.
model E3, sum over product states: 6.30846003e-06 hartree
model E3, triangle formula:        6.30846003e-06 hartree
oscillators: alpha 10.0 bohr^3, frequency 0.5 hartree
exact non-additive energy / triangle formula (dimensionless)
  equilateral, spacing 20 bohr: 0.995750
  equilateral, spacing 40 bohr: 0.999468
  linear, spacing 20 bohr: 1.012902
  linear, spacing 40 bohr: 1.001612
Zn at nonrelativistic Hartree-Fock level, basis functions: 56
Zn static polarizability, response: 53.641 bohr^3
Zn static polarizability, field 0.001 a.u.: 53.646 bohr^3
Zn C6: 423.58 hartree bohr^6
Zn C9, frequency integral:   16681.1 hartree bohr^9
Zn C9, sum over transitions: 16681.1 hartree bohr^9
Zn C9, one diffuse s and p fewer: 16680.4 hartree bohr^9
three Zn atoms, dipole terms only, neighbour spacing 15.0 bohr
  equilateral: pair sum -111.561 microhartree
    triple 0.5966 microhartree = 16.235 microeV
    triple / pair sum: -0.535 percent
  right isosceles: pair sum -79.023 microhartree
    triple 0.1534 microhartree = 4.175 microeV
    triple / pair sum: -0.194 percent
  linear: pair sum -74.955 microhartree
    triple -0.1085 microhartree = -2.952 microeV
    triple / pair sum: 0.145 percent
linear / equilateral triple energy: -0.1818
all good
```
